# Spin susceptibility and the Stoner criterion in local spin-density theory

## The exchange-only electron gas in a weak field

Hartree atomic units are used. The field enters as the energy $b=\mu_B B$, with $g=2$. The label $\sigma=+1$ ($\uparrow$) marks the spin whose moment lies along the field, so the field adds $-\sigma b$ to the potential. The density is $n=n_\uparrow+n_\downarrow$ and the spin density is $m=n_\uparrow-n_\downarrow$.

In a uniform gas at zero temperature each spin fills a sphere of radius $k_\sigma$, with $n_\sigma=k_\sigma^3/6\pi^2$ and kinetic energy density $\tfrac{3}{10}k_\sigma^2n_\sigma$. Exchange acts between like spins only. The density matrix of one filled sphere is $\rho(s)=3n_\sigma j_1(k_\sigma s)/(k_\sigma s)$, so with $x=k_\sigma s$ and the integral $\int_0^\infty j_1^2\,dx/x=\tfrac14$,
$$e_{x,\sigma}=-\frac12\int d^3s\,\frac{\rho(s)^2}{s}=-\frac{18\pi n_\sigma^2}{k_\sigma^2}\cdot\frac14=-\frac{3k_\sigma}{4\pi}\,n_\sigma .$$
The kinetic term scales as $n_\sigma^{5/3}$ and the exchange term as $n_\sigma^{4/3}$, so the derivative of the energy density with respect to $n_\sigma$ is
$$\mu_\sigma=\frac{k_\sigma^2}{2}-\frac{k_\sigma}{\pi}-\sigma b .$$
Equilibrium requires $\mu_\uparrow=\mu_\downarrow$. At fixed $n$, $\delta n_\sigma=\sigma m/2$, and $dk_\sigma/dn_\sigma=2\pi^2/k_F^2$ at $k_\sigma=k_F$. To first order in $b$ the condition is $(k_F-1/\pi)(2\pi^2/k_F^2)(m/2)=b$, that is
$$\frac{m}{b}=\frac{N_0}{1-1/(\pi k_F)},\qquad N_0=\frac{k_F}{\pi^2}.$$
$N_0$ is the density of states per volume at the Fermi level for both spins, and $m/b=N_0$ is the Pauli result. The denominator is a feedback. The polarisation shifts the exchange potential by $-\delta k_\sigma/\pi=-\sigma(\pi/k_F^2)\,m$, which has the sign of the applied term, so the electrons respond to $b+(\pi/k_F^2)m$. Solving $m=N_0[b+(\pi/k_F^2)m]$ gives the same formula. The product of the feedback strength and the density of states, here $1/(\pi k_F)$, is the Stoner product. In a crystal both factors depend on position, and the question is which average replaces the product.

## Setting and statement

The system is periodic and is treated in collinear spin-density functional theory, without spin-orbit coupling and without coupling of the field to orbital motion. The reference state is the self-consistent paramagnet, with Kohn–Sham potential $v_0$, orbitals $\psi_i$ normalised in the cell, and energies $\varepsilon_i$ common to both spins. $\sum_i$ means a sum over bands and an average over the Brillouin zone, and integrals run over one cell. Occupations are Fermi functions $\phi(\varepsilon)$ at a small temperature $T$, which acts as a smearing because the functional is the zero-temperature one. As $T\to0$, $-\phi'\to\delta(\varepsilon-E_F)$. Define
$$N=2\sum_i(-\phi_i'),\qquad \gamma(\mathbf r)=\frac2N\sum_i(-\phi_i')|\psi_i(\mathbf r)|^2,\qquad \int\gamma=1 .$$
In the local spin-density approximation (LSDA), $E_{xc}=\int e_{xc}(n,m)$ with $e_{xc}=n\varepsilon_{xc}$. Exchanging the spin labels leaves $e_{xc}$ unchanged, so it is even in $m$, and
$$e_{xc}(n,m)=e_{xc}(n,0)+\tfrac12 f\,m^2+O(m^4),\qquad f(\mathbf r)=\partial_m^2e_{xc}\big|_{m=0}.$$
Since $\partial_m=\tfrac12(\partial_{n_\uparrow}-\partial_{n_\downarrow})$ at fixed $n$, $f=\tfrac14(f_{\uparrow\uparrow}-2f_{\uparrow\downarrow}+f_{\downarrow\downarrow})$ in terms of the spin-resolved kernel. Janak's expression is
$$I=-\int\gamma^2 f .$$
With $M=\int m$ and $\chi=M/b$ as $b\to0$, the results are these. If the paramagnet is locally stable, $\chi\ge N/(1-IN)$, with equality only when $f\gamma$ is constant. If $IN>1$ the paramagnet is locally unstable. The converse is false, so the Stoner criterion in this form is sufficient and not necessary.

## First derivation: linear response

Because $\partial_{n_\sigma}=\partial_n+\sigma\partial_m$, the potential is $v_{xc,\sigma}=\partial_ne_{xc}+\sigma\,\partial_me_{xc}$. The mixed derivative $\partial_n\partial_me_{xc}$ is odd in $m$ and vanishes at $m=0$, so to first order $\delta v_{xc,\sigma}=(\partial_n^2e_{xc})\delta n+\sigma f\,\delta m$. Reversing $b$ exchanges the spins, so $n$ and $\mu$ are even in $b$ and change only at order $b^2$. The Hartree potential therefore drops out, and
$$\delta v_\sigma=-\sigma h(\mathbf r),\qquad h=b-f\,\delta m .$$

Consider one spin, a cell-periodic change $w$ of its potential, and fixed $\mu$. With $w_{ji}=\int\psi_j^*w\psi_i$, which connects states of the same Bloch vector only, $\delta\varepsilon_i=w_{ii}$ and $\delta\psi_i=\sum_{j\ne i}\psi_jw_{ji}/(\varepsilon_i-\varepsilon_j)$. Then
$$\delta n_\sigma=\sum_i\phi_i'w_{ii}|\psi_i|^2+\sum_{i\neq j}\phi_i\,\frac{\psi_i^*\psi_jw_{ji}+\psi_i\psi_j^*w_{ij}}{\varepsilon_i-\varepsilon_j}.$$
Interchanging $i$ and $j$ in the last term turns it into $-\phi_j\psi_i^*\psi_jw_{ji}/(\varepsilon_i-\varepsilon_j)$. All terms then take one form,
$$\delta n_\sigma=-\sum_{ij}W_{ij}\,\psi_i^*\psi_j\,w_{ji},\qquad W_{ij}=-\frac{\phi_i-\phi_j}{\varepsilon_i-\varepsilon_j},$$
with $W_{ij}=-\phi_i'$ for equal energies. In a degenerate set one may choose the basis that makes $w$ diagonal, and the sum does not depend on that choice because $W$ is constant on the set. Putting $w=-\sigma h$ and subtracting the two spins gives $\delta m=\chi_0h$, with
$$\chi_0(\mathbf r,\mathbf r')=2\sum_{ij}W_{ij}\,\psi_i^*(\mathbf r)\psi_j(\mathbf r)\psi_j^*(\mathbf r')\psi_i(\mathbf r').$$
This kernel is symmetric, and real by time reversal. It is positive: $\langle h|\chi_0|h\rangle=2\sum_{ij}W_{ij}|h_{ji}|^2$, and every $W_{ij}>0$ at $T>0$ because $\phi$ decreases, so the form vanishes only if all matrix elements of $h$ vanish. Acting on the constant function $1$, orthogonality removes every $i\ne j$:
$$u\equiv\chi_0 1=2\sum_i(-\phi_i')|\psi_i|^2=N\gamma .$$
A constant field does not mix orbitals and only moves electrons across the Fermi level.

The self-consistency condition is $\delta m=\chi_0(b-f\,\delta m)$. On a grid all operators are finite matrices, and this is assumed from here on; for cell-periodic fields in the continuum the feedback eigenvalues introduced below remain discrete and the sums become infinite series. Let $\chi_0^{1/2}$ be the positive square root, and write $\delta m=\chi_0^{1/2}y$, $g=\chi_0^{1/2}1$ and $K=-\chi_0^{1/2}f\chi_0^{1/2}$. Cancelling one invertible factor $\chi_0^{1/2}$ leaves $y=bg+Ky$, and $M=\langle1|\chi_0^{1/2}|y\rangle=\langle g|y\rangle$. Hence
$$\chi=\langle g|(1-K)^{-1}|g\rangle .$$
Two matrix elements follow from the sum rule:
$$\langle g|g\rangle=\int u=N,\qquad \langle g|K|g\rangle=-\int u\,f\,u=N^2I .$$
Let the symmetric operator $K$ have eigenvalues $\lambda_a$ and eigenvectors $|a\rangle$, and set $p_a=\langle a|g\rangle^2/N$. These weights are non-negative and sum to one, and
$$\frac\chi N=\sum_a\frac{p_a}{1-\lambda_a},\qquad IN=\sum_ap_a\lambda_a\equiv\bar\lambda .$$
The Stoner product is the mean feedback eigenvalue, weighted by the overlap with a uniform field. A mean cannot exceed the largest value, so $\lambda_{\max}\ge IN$. For any $\lambda$ one has the identity
$$\frac1{1-\lambda}=\frac1{1-\bar\lambda}+\frac{\lambda-\bar\lambda}{(1-\bar\lambda)^2}+\frac{(\lambda-\bar\lambda)^2}{(1-\bar\lambda)^2(1-\lambda)},$$
which is verified by multiplying through by $(1-\bar\lambda)^2(1-\lambda)$. The middle term averages to zero, so
$$\chi-\frac{N}{1-IN}=\frac{N}{(1-IN)^2}\sum_a\frac{p_a(\lambda_a-\bar\lambda)^2}{1-\lambda_a}.$$
If $\lambda_{\max}<1$ the right side is non-negative, which is the bound. It vanishes only if $g$ is an eigenvector. The equation $Kg=\bar\lambda g$ reads $\chi_0^{1/2}(-fu-\bar\lambda)=0$, so $-fN\gamma$ must be the constant $\bar\lambda$: the induced exchange-correlation field must itself be uniform.

Where $f<0$ everywhere, as in the modulated gas below, all $\lambda_a>0$. The spectrum is also that of $|f|^{1/2}\chi_0|f|^{1/2}$, because $BB^{T}$ and $B^{T}B$ with $B=\chi_0^{1/2}|f|^{1/2}$ share eigenvalues. Define
$$G_2=N\sum_ap_a(\lambda_a-\bar\lambda)^2=\langle g|K^2|g\rangle-N\bar\lambda^2=\langle fu|\chi_0|fu\rangle-N^3I^2 .$$
This is the term of second order in $f$ by which $\chi$ and $N/(1-IN)$ first differ. Using $1\le1/(1-\lambda_a)\le1/(1-\lambda_{\max})$,
$$\frac{G_2}{(1-IN)^2}\le\chi-\frac N{1-IN}\le\frac{G_2}{(1-IN)^2(1-\lambda_{\max})}.$$
If the kernel is strengthened continuously, a solution $y=Ky$ without any field first appears when $\lambda_{\max}$ reaches 1, and $\chi$ diverges there provided that mode has $p_a\neq0$. Since $\lambda_{\max}\ge IN$, this point has been passed whenever $IN>1$.

## Second derivation: free energy of a rigidly split state

The Kohn–Sham free energy at fixed electron number $N_e$ is
$$F=A_s[n_\uparrow,n_\downarrow]+\int v_{ext}n+E_H[n]+E_{xc}-bM,$$
where $A_s=T_s-TS_s$ belongs to independent electrons with these densities. If they come from potentials $v_\sigma$ and a common $\mu$, then $A_s=\sum_\sigma\Omega_\sigma+\mu N_e-\sum_\sigma\int v_\sigma n_\sigma$, with $\Omega_\sigma=-T\sum_i\ln(1+e^{(\mu-\varepsilon_{i\sigma})/T})$.

Take $v_\sigma=v_0-\sigma h$ with a constant $h$ as variational parameter. The orbitals are unchanged and the energies move by $-\sigma h$, so $\Omega_\sigma=\omega(\mu+\sigma h)$, where $\omega$ is the one-spin grand potential in $v_0$. Differentiating the logarithm gives $\omega'=-\sum_i\phi_i=-N_e/2$ and $\omega''=-\sum_i(-\phi_i')=-N/2$ at $\mu_0$. The densities are $n_\sigma=\sum_i\phi(\varepsilon_i-\sigma h)|\psi_i|^2$, so $m=hN\gamma+O(h^3)$ and $M=Nh$. Reversing $h$ exchanges the spins, so $\delta=\mu-\mu_0$ and $\delta n$ are of order $h^2$. Through order $h^2$,
$$\sum_\sigma\Omega_\sigma=2\omega(\mu_0)-N_e\delta-\tfrac12Nh^2,\qquad \mu N_e=\mu_0N_e+N_e\delta,$$
$$-\sum_\sigma\int v_\sigma n_\sigma=-\int v_0n+hM=-\int v_0n_0-\int v_0\,\delta n+Nh^2 .$$
The terms in $\delta$ cancel, and $\Delta A_s=\tfrac12Nh^2-\int v_0\,\delta n$. The spin-independent interaction terms change by $\int(v_{ext}+v_H+\partial_ne_{xc})\,\delta n+O(h^4)$. The bracket equals $v_0$ because the reference state is self-consistent, so this cancels the last term of $\Delta A_s$. The spin-dependent part of $E_{xc}$ gives $\tfrac12\int fm^2=-\tfrac12h^2N^2I$. Altogether
$$\Delta F=\tfrac12N(1-IN)\,h^2-bNh=\frac{M^2}{2N}(1-IN)-bM .$$
The term $M^2/2N$ is the cost of moving electrons from one spin's Fermi surface to the other's, and $-\tfrac12IM^2$ is the exchange-correlation gain.

At $b=0$ and $IN>1$ there are states arbitrarily close to the paramagnet, with a net moment, whose free energy is lower. The paramagnet is then not a local minimum, which is the Stoner criterion. For $IN<1$ the minimum over $h$ is at $h=b/(1-IN)$, where $\Delta F=-\tfrac12b^2N/(1-IN)$. If the paramagnet is a strict local minimum, the self-consistent state in a weak field is the minimum over all nearby densities. Its free energy obeys $dF/db=-M=-\chi b$, since $F$ is stationary in the densities, so $\Delta F=-\tfrac12\chi b^2$. A minimum over all states lies no higher than a minimum over one family, so $\chi\ge N/(1-IN)$.

The stationarity condition can be written $h=b+IM$. In the trial state the local exchange splitting is $v_{xc,\downarrow}-v_{xc,\uparrow}=-2fm=-2fM\gamma$, and its average over the Fermi-level states is $-2M\int\gamma^2f=2IM$. One factor $\gamma$ in $I$ says where the moment sits and the other says where the Fermi-level states feel it. The trial state is self-consistent on this average and not point by point. If the density of states is counted per spin, $N/2$, the matching parameter is $2I$, the splitting per unit moment, and the product is unchanged.

## What each derivation assumes

Both routes need spin-flip symmetry of the reference state, a smooth density of states at $E_F$ if the limit $T\to0$ is to be taken, and an $e_{xc}$ twice differentiable in $m$. The energy route needs nothing of $\chi_0$ beyond the Fermi-level quantities $N$ and $\gamma$. It uses self-consistency to cancel the $\delta n$ terms and the minimum property of $F$. It proves instability directly, as a lowering of the free energy, but it gives neither the size of the error nor the exact threshold. The response route uses only the stationarity equations and needs the whole of $\chi_0$. It gives the exact linear susceptibility, the error and the equality condition, but a solvability condition alone does not say on which side of $\lambda_{\max}=1$ the stable state lies.

The two meet when the trial field depends on position. Since $\delta\Omega_\sigma/\delta v_\sigma=n_\sigma$ and $\delta n_\sigma=-\tfrac12\chi_0w$, the second-order term of $\Omega_\sigma$ is $-\tfrac14\langle w|\chi_0|w\rangle$. With $w=-\sigma h(\mathbf r)$ the first-order terms cancel between the spins, the second-order terms sum to $-\tfrac12\langle h|\chi_0|h\rangle$, and $\int hm$ adds $+\langle h|\chi_0|h\rangle$. With $y=\chi_0^{1/2}h$ and $m=\chi_0^{1/2}y$,
$$\Delta F=\tfrac12\langle y|1-K|y\rangle-b\langle g|y\rangle .$$
Its stationary point is the response equation, and its curvature is positive exactly when $\lambda_{\max}<1$. This supplies the stability condition that the first route lacked, for cell-periodic collinear spin fluctuations. The rigid splitting is the single direction $y\propto g$, and the window $IN<1<\lambda_{\max}$ is where it misses an instability.

Neither route reaches beyond second order about the paramagnet, so neither detects a first-order transition to a distant magnetic minimum. Neither covers order at a wave vector that enlarges the cell. Within LSDA the theory is a mean field for $m$, so the bound concerns the LSDA susceptibility and not the measured one.

## The uniform gas with correlation

For a cell of volume $V$, $N=VN_0$, $\gamma=1/V$ and $I=-f/V$. The product $f\gamma$ is constant, the bound is an equality, and $IN=-fN_0$. A uniform gas in a uniform field remains uniform while it is stable, and LSDA is exact for it, so at $T=0$ the result is as accurate as $\varepsilon_{xc}(r_s,\zeta)$. With $\zeta=m/n$, $f=\varepsilon_{xc}''/n$, where primes are $\zeta$-derivatives at $\zeta=0$. Use $n=k_F^3/3\pi^2=3/4\pi r_s^3$, so $k_F=1/\alpha r_s$ with $\alpha=(4/9\pi)^{1/3}$, and $N_0/n=3/k_F^2$.

From the opening section, with $k_\sigma=k_F(1+\sigma\zeta)^{1/3}$,
$$\varepsilon_x=-\frac{3k_F}{4\pi}\,\frac{(1+\zeta)^{4/3}+(1-\zeta)^{4/3}}2,\qquad \varepsilon_x''=-\frac{3k_F}{4\pi}\cdot\frac49=-\frac{k_F}{3\pi},$$
so $f_x=-\pi/k_F^2$ and $(IN)_x=1/\pi k_F=\alpha r_s/\pi$, as found there. Correlation enters through the spin stiffness $\alpha_c=\varepsilon_c''$, with $(IN)_c=-3\alpha_c/k_F^2$. Therefore
$$\frac{\chi}{\chi_P}=\frac1{1-\alpha r_s/\pi+3\alpha^2r_s^2\alpha_c}.$$
The total energy gives the same result. Minimising $n[\tfrac12\varepsilon''\zeta^2-b\zeta]$ gives $m/b=n/\varepsilon''$. The kinetic part contributes $\tfrac3{10}k_F^2\cdot\tfrac{10}9=k_F^2/3$, so $\varepsilon''=(k_F^2/3)(1-IN)$.

In the Perdew–Wang parametrisation (PW92), in hartree and bohr,
$$\alpha_c=2A(1+a_1r_s)\ln\!\Big[1+\frac1{2A(\beta_1r_s^{1/2}+\beta_2r_s+\beta_3r_s^{3/2}+\beta_4r_s^2)}\Big],$$
with $A=0.016887$, $a_1=0.11125$ and $\beta_{1\ldots4}=10.357,\ 3.6231,\ 0.88026,\ 0.49671$.

At $r_s=4$ the $\beta$ sum is $20.714+14.492+7.042+7.947=50.196$, and multiplied by $2A=0.033774$ it is $1.6953$. The logarithm is $\ln(1+1/1.6953)=0.46365$, the prefactor is $0.033774\times1.445=0.048803$, and $\alpha_c=0.022628$ Ha. Then
$$(IN)_x=0.165859\times4=0.66344,\qquad (IN)_c=-0.814516\times16\times0.022628=-0.29489,$$
so $IN=0.36855$ and $\chi/\chi_P=1/0.63145=1.584$. Equivalently, $k_F=0.47979$ bohr$^{-1}$, $N_0=0.048613$ Ha$^{-1}$bohr$^{-3}$ and $f=-13.647+6.066=-7.581$ Ha bohr$^3$. For a cell holding one electron, $N=13.03$ Ha$^{-1}$ and $I=-nf=0.02828$ Ha $=0.770$ eV, or $1.539$ eV in the per-spin convention. The SI volume susceptibility is $\mu_0\mu_B^2\,m/b$ with $m/b$ in J$^{-1}$m$^{-3}$, which gives $8.13\times10^{-6}$ for the Pauli value and $1.29\times10^{-5}$ enhanced. The Vosko–Wilk–Nusair (VWN) and Perdew–Zunger (PZ81) parametrisations give 1.622 and 1.509 at this density, so the three fits spread over about 0.1 and the second figure of the enhancement already depends on the choice of fit.

| $r_s$ (bohr) | $IN$, PW92 | $\chi/\chi_P$, PW92 | exchange only |
|---|---|---|---|
| 1 | 0.133 | 1.153 | 1.199 |
| 2 | 0.230 | 1.299 | 1.496 |
| 4 | 0.369 | 1.584 | 2.971 |
| 6 | 0.463 | 1.863 | 206 |
| 10 | 0.589 | 2.432 | unstable |

Since the PW92 $\alpha_c$ is positive, correlation lowers $IN$ at every density, and it reduces the enhancement wherever the exchange-only product is below 1, that is for $r_s<\pi/\alpha$. As $r_s\to0$ both corrections vanish and the Pauli value is recovered.

With exchange only, $IN=1$ at $r_s=\pi/\alpha=6.029$ bohr. The fully polarised state has $\varepsilon(1)-\varepsilon(0)=\tfrac3{10}k_F^2(2^{2/3}-1)-\tfrac{3}{4\pi}k_F(2^{1/3}-1)$. Dividing by $k_F(2^{1/3}-1)$ leaves $\tfrac3{10}k_F(2^{1/3}+1)-\tfrac3{4\pi}$, which vanishes at $r_s=0.4\pi(2^{1/3}+1)/\alpha=5.450$ bohr and is negative beyond. Between 5.450 and 6.029 bohr the paramagnet has $IN<1$, is stable against a small uniform polarisation, and is not the ground state of this model. Stability at finite wave vector is a separate question: with non-local Fock exchange the paramagnet is unstable to Overhauser's spin-density wave.

With PW92 the criterion is not met anywhere in $2\le r_s\le150$ bohr. The product rises to $0.9992$ near $r_s=77.5$ bohr, where the enhancement is of order $10^3$. It must fall eventually, because $\alpha_c\to a_1/\beta_4r_s$ at large $r_s$, so $IN\to r_s(0.1659-0.8145\times0.11125/0.49671)=-0.017\,r_s$. At the peak $IN$ is the difference of an exchange term near 12.9 and a correlation term near 11.9, so a relative change of $10^{-4}$ in $\alpha_c$ decides whether it reaches 1. PZ81 reaches it at 103 bohr and VWN nowhere in the range, while $\varepsilon(1)=\varepsilon(0)$ first occurs at 73, 80 and 76 bohr for PW92, VWN and PZ81. These low-density values describe the fits and do not locate a transition of the real gas.

## A modulated gas, where the bound is strict

Take jellium with $r_s=4$ bohr in the potential $V_0\cos(2\pi z/a)$, with $a=6$ bohr and $T=0.005$ Ha, solved self-consistently in PW92-LSDA. Quantities are per cell and per unit area. Free motion in the plane gives each subband state $\varepsilon_\nu(k_z)$ the occupation $\int d^2k\,\phi(\varepsilon+k^2/2)/(2\pi)^2$, whose $\mu$-derivative is $\phi(\varepsilon)/2\pi$. Thus $N$ is $1/\pi$ times the mean number of subbands below $\mu$.

At $V_0=0$ the Janak and exact enhancements are both 1.5822, with $IN=\lambda_{\max}=0.3680$. The shift from 0.36855 is due to smearing. For $D\propto\sqrt\varepsilon$ the Sommerfeld expansion gives $N=D(\mu)+\tfrac{\pi^2}6T^2D''$ and, at fixed $n$, $\mu-E_F=-\tfrac{\pi^2}{6}T^2D'/D$. Each effect contributes $-\tfrac{\pi^2}{24}(T/E_F)^2$ relative to $D(E_F)$. With $E_F=0.1151$ Ha the total is $-0.16\%$.

At $V_0=0.2$ Ha the density runs from $1.04\times10^{-3}$ to about $7.3\times10^{-3}$ bohr$^{-3}$, and $|f|\gamma$, sampled on 17 points per cell, from 0.59 to 1.76 Ha bohr$^2$. $N=0.31829$ Ha$^{-1}$bohr$^{-2}$ is almost $1/\pi$, a mean of one subband, consistent with $\mu$ lying above the whole lowest subband and below the next. With $I=1.43691$ Ha bohr$^2$,
$$IN=0.31829\times1.43691=0.45735,\qquad \frac N{1-IN}=\frac{0.31829}{0.54265}=0.5865 .$$
The response equation and an independent self-consistent calculation in a finite field both give $\chi=0.5901$ Ha$^{-1}$bohr$^{-2}$. The Janak value is low by $0.00357$, or $0.6\%$ of the exact $\chi$, although $|f|\gamma$ varies by a factor of three. With $G_2=9.591\times10^{-4}$ and $\lambda_{\max}=0.46521$, the two-sided estimate gives $9.591\times10^{-4}/0.54265^2=0.00326$ and $0.00326/0.53479=0.00609$, which enclose the shortfall. By the exact error formula, its closeness to the lower value means that the variance of $\lambda$ comes mainly from modes with small $\lambda_a$. The free energy of the rigid state, computed from its definition, has $\Delta F/h^2=0.086359$, equal to $N(1-IN)/2$, and the averaged splitting per moment is $2.8738=2I$.

Multiplying the spin-dependent part of $E_{xc}$ by a factor $s$ leaves the paramagnet and $\chi_0$ unchanged and scales $I$ and every $\lambda_a$ by $s$. At $sIN=1.20$ the rigid state has $\Delta F/h^2=0.31829\times(-0.20)/2=-0.0318$ Ha$^{-1}$bohr$^{-2}$, so the state is unstable. The thresholds are $1/\lambda_{\max}=2.1496$ and $1/IN=2.1865$. At $s=2.1680$ the Stoner product is $0.99155$ and the rigid splitting costs energy, $\Delta F/h^2=+1.3\times10^{-3}$. The leading mode, normalised to unit mean field, has $s\lambda_{\max}=1.0086$ and $\Delta F/h^2=-2.3\times10^{-3}$. This state has $IN<1$ and is unstable. The scaled functional is an artificial device, and the window is under 2% wide in $s$ in this model.

The numerical check that follows tests these relations against finite differences, finite-field self-consistent solutions and free energies evaluated from their definitions.

## Computed values

```
alpha = 0.521062; alpha/pi = 0.165859; 3 alpha^2 = 0.814516
PW92 alpha_c inputs A, a1, b1..b4 (Ha, bohr): 0.016887 0.11125 10.357 3.6231 0.88026 0.49671
rs(bohr) alpha_c(Ha) IN_x IN_c IN S_PW92 S_xonly
   1 0.040321 0.16586 -0.03284 0.13302 1.1534 1.199
   2 0.031080 0.33172 -0.10126 0.23046 1.2995 1.496
   3 0.026030 0.49758 -0.19082 0.30676 1.4425 1.990
   4 0.022628 0.66344 -0.29489 0.36855 1.5837 2.971
   5 0.020108 0.82930 -0.40945 0.41985 1.7237 5.858
   6 0.018137 0.99515 -0.53183 0.46332 1.8633 206.384
  10 0.013134 1.65859 -1.06980 0.58879 2.4319 unstable
rs=4: n = 3.730194e-03 bohr^-3, kF = 0.479790 bohr^-1, EF = 0.115099 Ha
rs=4: N = 0.048613 /(Ha bohr^3); N per electron = 13.0323 /Ha
rs=4: f_x = -13.6473, f_c = 6.0661, f = -7.5813 Ha bohr^3
rs=4: I (one electron per cell) = 0.028280 Ha = 0.7695 eV
rs=4: 2I (per-spin DOS convention) = 1.5391 eV
rs=4: chi_P = 8.1326e-06, chi = 1.2879e-05 (SI volume)
x-only: S(rs=4) = 2.9712; IN=1 at 6.029 bohr; E(1)=E(0) at 5.450 bohr
PW92: S(rs=4) = 1.5837; IN=1 at none in 2-150; E(1)=E(0) at 72.982 bohr
VWN: S(rs=4) = 1.6221; IN=1 at none in 2-150; E(1)=E(0) at 79.711 bohr
PZ81: S(rs=4) = 1.5088; IN=1 at 103.073 bohr; E(1)=E(0) at 75.632 bohr
PW92: max IN = 0.99920 at rs = 77.5 bohr
model: rs = 4.0 bohr, a = 6.0 bohr, T = 0.005 Ha, 17 grid points, 64 k
V0(Ha) N(/Ha bohr^2) I(Ha bohr^2) IN lam chi_Janak/N chi_exact/N
0.0 0.29122 1.26355 0.36797 0.36797 1.58221 1.58221
0.1 0.31736 1.34683 0.42743 0.43512 1.74652 1.75500
0.3 0.31831 1.51322 0.48167 0.48810 1.92926 1.94025
0.2 0.31829 1.43691 0.45735 0.46521 1.84281 1.85402
V0=0.2: n min, max = 1.04411e-03, 7.22263e-03 bohr^-3
V0=0.2: |f|gamma min, max = 0.5896, 1.7568 Ha bohr^2
V0=0.2: chi Janak, Dyson, finite-field SCF = 0.586540, 0.590110, 0.590110 /(Ha bohr^2)
V0=0.2: Janak shortfall = 0.605 %; second-order gap = 9.591e-04 /(Ha bohr^2)
V0=0.2: dF/b^2 rigid, numeric = 0.086359; N(1-IN)/2 = 0.086359 /(Ha bohr^2)
V0=0.2: splitting/M = 2.87383, 2I = 2.87383 Ha bohr^2; dn(2b)/dn(b) = 4.000
s = 2.6238 (sIN = 1.20): dF/b^2 rigid = -0.031829 /(Ha bohr^2)
1/lam = 2.14955, 1/IN = 2.18651, s = 2.16803: sIN = 0.99155, s lam = 1.00860
at that s: dF/b^2 rigid = 1.345e-03, soft mode = -2.255e-03 /(Ha bohr^2)
```
